# The Hall coefficient from equilibrium susceptibilities and its constant-τ Boltzmann limit

## Result and conventions

Let a metal carry current in the $xy$ plane, with a magnetic field $B$ along $z$. I assume a fourfold axis along $z$, time-reversal symmetry at $B=0$, and no superconductivity. With $E_\alpha=\sum_\beta\rho_{\alpha\beta}j_\beta$, the Hall coefficient is

$$R_H=\lim_{B\to0}\frac{\rho_{yx}}{B}=\frac{1}{\sigma_{xx}^2}\frac{d\sigma_{xy}}{dB}\bigg|_{B=0}.$$

The second form follows by inverting a conductivity tensor with $\sigma_{yy}=\sigma_{xx}$ and $\sigma_{yx}=-\sigma_{xy}$. Free carriers of charge $q$ and density $n$ then have $R_H=1/(nq)$. The result derived here is

$$\boxed{R_H=\frac{\chi_{\rm cmc}}{\chi_{\rm csr}^2}+R_{\rm corr}}$$

$$\chi_{\rm csr}=\frac{(J_x|J_x)}{V},\qquad \chi_{\rm cmc}=\frac{1}{\hbar V}\frac{d}{dB}\,{\rm Im}\langle[J_x,J_y]\rangle\bigg|_{B=0}.$$

Here $J_\alpha$ is the total current, $V$ the volume, and $(\cdot|\cdot)$ the thermal product defined below. The form and the subscripts (conductivity sum rule, current–magnetization–current) follow Auerbach's formula. The numerator used here, however, is the full field slope of the current commutator, which gives the high-frequency Hall coefficient of Shastry, Shraiman and Singh. Auerbach's own $\chi_{\rm cmc}$ keeps only one of its two parts; the relation is given after (5). The ratio is the leading term; $R_{\rm corr}$ contains the remaining dynamics and need not be small. For one noninteracting band without Berry curvature, the ratio equals the Boltzmann result with a constant relaxation time $\tau$.

## The thermal product

For operators $A,B$ and $\beta=1/k_BT$, define

$$(A|B)=\int_0^\beta d\lambda\,\langle e^{\lambda H}A^\dagger e^{-\lambda H}B\rangle-\beta\langle A^\dagger\rangle\langle B\rangle .$$

In a grand canonical ensemble $H$ includes $-\mu N$, which commutes with the currents. For Hermitian $A,B$, cyclicity of the trace and the substitution $\lambda\to\beta-\lambda$ give $(A|B)=(B|A)$, which is real.

Let $LB=[H,B]$. The subtraction does not contribute to $(A|L|B)$, because $\langle[H,B]\rangle=0$. Since $H$ commutes with the density matrix, moving $H$ around the trace gives

$$(A|L|B)=-\int_0^\beta d\lambda\,\frac{d}{d\lambda}\langle e^{\lambda H}A^\dagger e^{-\lambda H}B\rangle .$$

The lower limit gives $\langle A^\dagger B\rangle$, and the upper limit gives $\langle BA^\dagger\rangle$. Hence

$$(A|L|B)=\langle[A^\dagger,B]\rangle. \tag{1}$$

Complex conjugation of (1) shows that $L$ is Hermitian in this product.

## Conductivity as a current correlation

Take a finite sample with polarization operator $P_\alpha$, and let its volume grow before the frequency tends to zero. The current is $J_\alpha=(i/\hbar)LP_\alpha$. An electric field adds $-\mathbf E\cdot\mathbf P$ to $H$, and first-order perturbation theory gives

$$\sigma_{\alpha\beta}(z)=\frac{i}{\hbar V}\int_0^\infty dt\,e^{izt}\langle[J_\alpha(t),P_\beta]\rangle,\qquad {\rm Im}\,z>0.$$

By (1) and $LP_\beta=-i\hbar J_\beta$, the commutator average is $-i\hbar(J_\alpha(t)|J_\beta)$. The prefactors multiply to one. With $J_\alpha(t)=e^{iLt/\hbar}J_\alpha$ and the symmetry of the product,

$$V\sigma_{\alpha\beta}(z)=(J_\beta|\,[-iz-iL/\hbar]^{-1}|J_\alpha). \tag{2}$$

The static norm follows from (1) too:

$$V\chi_{\rm csr}=(J_x|J_x)=\frac{i}{\hbar}\langle[J_x,P_x]\rangle. \tag{3}$$

This is the weight in the conductivity sum rule. A fourfold rotation sends $J_x\to J_y$ and $J_y\to-J_x$, so $(J_x|J_y)=-(J_y|J_x)$. The product is symmetric, so this overlap is zero.

## Separating statics from dynamics

Let $\mathcal P$ project onto $J_x$ and $J_y$, and let $Q=1-\mathcal P$. For an invertible operator $X$, block elimination gives

$$(X^{-1})_{\mathcal P\mathcal P}=\left[X_{\mathcal P\mathcal P}-X_{\mathcal PQ}(X_{QQ})^{-1}X_{Q\mathcal P}\right]^{-1}.$$

Apply this to $X=-iz-iL/\hbar$, using the normalized vectors $J_\alpha/\sqrt{V\chi_{\rm csr}}$. The two off-diagonal blocks supply $-(-i/\hbar)^2=+1/\hbar^2$. Define

$$\Lambda_{\beta\alpha}=(J_\beta|L|J_\alpha)=\langle[J_\beta,J_\alpha]\rangle,$$

$$\Gamma_{\beta\alpha}(z)=\frac1{\hbar^2}(J_\beta|LQ\left[-iz-\frac{i}{\hbar}QLQ\right]^{-1}QL|J_\alpha).$$

The matrix to be inverted is then

$$D_{\beta\alpha}=-iz\,\delta_{\beta\alpha}+\frac{-(i/\hbar)\Lambda_{\beta\alpha}+\Gamma_{\beta\alpha}}{V\chi_{\rm csr}}.$$

Equation (2) reads $\sigma^{T}=\chi_{\rm csr}D^{-1}$, so $\rho^T=D/\chi_{\rm csr}$. Taking the $xy$ element of $\rho^T$,

$$\rho_{yx}(z)=\frac{-(i/\hbar)\langle[J_x,J_y]\rangle+\Gamma_{xy}(z)}{V\chi_{\rm csr}^2}. \tag{4}$$

No expansion in the interaction or in disorder has been made. In a disordered metal, the fourfold symmetry is understood to hold on average in a large sample.

The average of a commutator of Hermitian operators is imaginary, so the first numerator is ${\rm Im}\langle[J_x,J_y]\rangle/\hbar$. It vanishes at $B=0$ by time reversal. Onsager symmetry and the fourfold axis make $\rho_{yx}$ vanish there as well, and hence $\Gamma_{xy}$. The slope in $B$ therefore does not act on the denominator. This gives the boxed formula with

$$R_{\rm corr}=\frac{1}{V\chi_{\rm csr}^2}\frac{d\Gamma_{xy}(z)}{dB}\bigg|_{B=0,\;z\to i0^+}.$$

At frequencies far above those of the model, the resolvent in $\Gamma$ falls as $1/z$. The leading term is thus also the high-frequency Hall coefficient. The DC value differs from it by the memory term.

## Why the numerator is a susceptibility

Write $K=-i[J_x,J_y]$, so that $\langle K\rangle={\rm Im}\langle[J_x,J_y]\rangle$, and let $M=-\partial H/\partial B$. A small change $b$ of field changes the Boltzmann factor by

$$e^{-\beta(H-bM)}=e^{-\beta H}\left[1+b\int_0^\beta d\lambda\,e^{\lambda H}Me^{-\lambda H}\right]+O(b^2).$$

Normalization supplies the subtraction in the thermal product. Since $K$ depends on $B$ as well,

$$\frac{d\langle K\rangle}{dB}=(M|K)+\left\langle\frac{\partial K}{\partial B}\right\rangle. \tag{5}$$

Both terms are equilibrium quantities. The second is needed because the currents contain the vector potential. By (1), the Jacobi identity and $[P_x,J_y]=[P_y,J_x]$, it equals $i\left[(J_x|[M,J_y])-(J_y|[M,J_x])\right]$. Divided by $\hbar V$, this is Auerbach's current–magnetization–current susceptibility; in his split the term $(M|K)$ belongs to the correction. The two splits agree when $(M|K)$ vanishes, as for a bulk noninteracting band, whose currents commute at $B=0$. They differ in general, for example on the cluster below.

Free particles show this clearly. With $\boldsymbol\pi=\mathbf p-q\mathbf A$, one has $[\pi_x,\pi_y]=i\hbar qB$, so $K=\hbar q^3BN/m^2$. At $B=0$ this operator is zero, and the explicit term gives the whole slope. Thus $\chi_{\rm cmc}=nq^3/m^2$. Equation (3) gives $\chi_{\rm csr}=nq^2/m$, and the ratio is $1/(nq)$.

## A small interacting cluster

Place two spinless fermions on the corners and centre of a unit square. Edge and centre–corner hoppings are 1 and 0.7; the corresponding neighbour repulsions are 2 and 1.5. Set $\hbar=q=V=1$, $k_BT=0.8$, $B=0.2$ and $z=0.5i$. Diagonalization and the commutator response give $\rho_{yx}=0.0414$. Separate evaluation of the terms in (4) gives

$$0.0855-0.0441=0.0414.$$

The memory term cancels about half of the static term. Interaction is not its cause: without the repulsions the static and memory terms are 0.0970 and −0.0827. Even for free fermions, the currents are not conserved on this finite cluster. At $z=100i$ the direct response is 0.0854, close to the static term alone. At zero field the two parts of (5) are 0.249 and 0.179, with sum 0.429 before rounding. This small cluster has no DC transport limit; it illustrates the finite-frequency identity.

## The leading term for one band

Let $\varepsilon(\mathbf k)$ be a spin-degenerate band without Berry curvature. In a weak field replace $\mathbf k$ by $\boldsymbol\kappa=(\mathbf p-q\mathbf A)/\hbar$, for which $[\kappa_x,\kappa_y]=iqB/\hbar$. A lattice Hamiltonian is a sum of translations $T_{\mathbf a}=e^{i\boldsymbol\kappa\cdot\mathbf a}$. Their product rule gives

$$[T_{\mathbf a},T_{\mathbf b}]=-\frac{iqB}{\hbar}(a_xb_y-a_yb_x)T_{\mathbf a+\mathbf b}+O(B^3).$$

Each derivative $\partial_\alpha=\partial/\partial k_\alpha$ of $T_{\mathbf a}$ brings down $ia_\alpha$. For sums $F,G$ of translations, therefore,

$$[F,G]=\frac{iqB}{\hbar}(\partial_xF\,\partial_yG-\partial_yF\,\partial_xG)+O(B^2). \tag{6}$$

The one-particle currents are $qv_\alpha$, with $v_\alpha=\partial_\alpha\varepsilon/\hbar$. Define the inverse mass

$$w_{\alpha\beta}=\frac1{\hbar^2}\frac{\partial^2\varepsilon}{\partial k_\alpha\partial k_\beta},\qquad \partial_\alpha v_\beta=\hbar w_{\alpha\beta}.$$

Let $\int_k=\int d^dk/(2\pi)^d$ over the Brillouin zone, and let $f$ be the Fermi function. Because (6) is already linear in $B$, its average can use the zero-field occupation. The factors are $q^2$ from the currents, $qB/\hbar$ from (6), and $\hbar^2$ from the two velocity derivatives. After division by $\hbar VB$,

$$\chi_{\rm cmc}=2q^3\int_k f\,(w_{xx}w_{yy}-w_{xy}^2). \tag{7}$$

For the sum rule, $[v_x,x]=-i\partial_xv_x=-i\hbar w_{xx}$. Equation (3) becomes

$$\chi_{\rm csr}=2q^2\int_k f\,w_{xx}. \tag{8}$$

To reach a Fermi-surface form, use the identity

$$\partial_xv_x\partial_yv_y-\partial_xv_y\partial_yv_x=\partial_x(v_x\partial_yv_y)-\partial_y(v_x\partial_xv_y).$$

The mixed second derivatives cancel. Integrate by parts; the zone is periodic, so no boundary term remains. With $f'=df/d\varepsilon$ and $\partial_\alpha f=\hbar v_\alpha f'$,

$$\chi_{\rm cmc}=2q^3\int_k(-f')v_x(v_xw_{yy}-v_yw_{xy}), \tag{9}$$

$$\chi_{\rm csr}=2q^2\int_k(-f')v_x^2. \tag{10}$$

## Boltzmann theory

Keep a general $\tau(\mathbf k)$ for the moment. The steady equation is

$$\frac q\hbar(\mathbf E+\mathbf v\times\mathbf B)\cdot\nabla_k f=-\frac{\delta f}{\tau(\mathbf k)}.$$

Put $\delta f=(-f')\phi$, and define

$$\Omega=\frac{qB}{\hbar}(v_y\partial_x-v_x\partial_y).$$

This derivative runs along a constant-energy contour, so it gives zero on $f$ and $f'$. To first order in $\mathbf E$,

$$\phi/\tau+\Omega\phi=q\mathbf E\cdot\mathbf v .$$

For a field $E_y$, the zeroth and first orders in $B$ are $\phi_0=qE_y\tau v_y$ and $\phi_1=-\tau\Omega\phi_0$. The current $2q\int_k(-f')v_x\phi_1$ gives

$$\frac{d\sigma_{xy}}{dB}=\frac{2q^3}{\hbar}\int_k(-f')v_x\tau\left[v_x\partial_y(\tau v_y)-v_y\partial_x(\tau v_y)\right]. \tag{11}$$

The same procedure at $B=0$ gives $\sigma_{xx}=2q^2\int_k(-f')\tau v_x^2$. If $\tau$ is constant, comparison with (9) and (10) yields

$$\sigma_{xx}=\tau\chi_{\rm csr},\qquad \frac{d\sigma_{xy}}{dB}=\tau^2\chi_{\rm cmc},\qquad R_H=\frac{\chi_{\rm cmc}}{\chi_{\rm csr}^2}.$$

The relaxation time cancels at any temperature and filling for which this model applies.

The memory function gives the same reading. In a clean band $LJ_\alpha$ vanishes at $B=0$ and is of order $B$ in a field. Two such factors make $\Gamma_{xy}=O(B^2)$ at fixed nonzero $z$. A common decay rate replaces $z$ by $z+i/\tau$, which keeps the resolvent finite at zero frequency. Hence $R_{\rm corr}=0$.

For nonuniform $\tau(\mathbf k)$, equation (11) contains derivatives of $\tau$ and the cancellation generally fails. Multiplying every scattering rate by the same factor leaves $R_H$ unchanged, so weak scattering alone does not remove $R_{\rm corr}$. At frequency $\omega$, $1/\tau(\mathbf k)$ becomes $1/\tau(\mathbf k)-i\omega$. For $\omega\tau\gg1$ the effective time is nearly the constant $i/\omega$, and the leading term returns.

## Nearly full band

Near an isotropic band maximum, $w_{xx}=w_{yy}=-1/m_h$ and $w_{xy}=0$. The full-zone integrals in (7) and (8) vanish because their integrands are total derivatives. Replace $f$ by $-(1-f)$. For hole density $p$,

$$\chi_{\rm cmc}=-\frac{q^3p}{m_h^2},\qquad \chi_{\rm csr}=\frac{q^2p}{m_h},\qquad R_H=-\frac1{pq}.$$

Electrons have $q=-e$, so $R_H=+1/(pe)$.

## A layered metal

Consider a square-lattice band

$$\varepsilon=-2t(\cos k_xa+\cos k_ya)+4t'\cos k_xa\cos k_ya,$$

with $t=0.20$ eV, $t'=0.08$ eV, $a=0.385$ nm and layer spacing $d=1.16$ nm. Take 0.72 electrons per cell, $T=50$ K and $\tau=0.1$ ps. Sums on a $600\times600$ momentum grid give

$$\chi_{\rm csr}=4.133\times10^{19}\ {\rm S/(m\,s)},$$

$$\chi_{\rm cmc}=1.471\times10^{30}\ {\rm S/(m\,s^2\,T)}.$$

Thus

$$R_H=\frac{1.471\times10^{30}}{(4.133\times10^{19})^2}=8.61\times10^{-10}\ {\rm m^3/C}=0.861\ {\rm mm^3/C}.$$

The zero-field resistivity is $1/(\tau\chi_{\rm csr})=24.2$ µΩ cm. Integrating the Boltzmann equation along momentum-space orbits at 10 T gives $\rho_{yx}/B=0.860$ mm³/C and a Hall-angle tangent of 0.036.

The cell volume divided by $e$ is 1.073 mm³/C. The apparent hole number is therefore $1.073/0.861=1.25$ per cell, against $2-0.72=1.28$ from counting. The leading term at other fillings, with $T$ and the band fixed, is:

| Electrons per cell | $R_H$ / (cell volume/$e$) | $1/(2-n_c)$ |
|---:|---:|---:|
| 0.20 | −2.42 | 0.56 |
| 0.50 | +0.54 | 0.67 |
| 0.72 | +0.80 | 0.78 |
| 1.00 | +1.00 | 1.00 |
| 1.98 | +50.0 | 50.0 |

Here $n_c$ is the electron number per cell. The sign changes between 0.20 and 0.50. At 0.20 the value is still far from the parabolic-electron value $-1/n_c=-5$. Agreement with hole counting at 1.98 is the limit derived above; the close agreement at 1.00 is a numerical result for this band.

## What changes the number

Let the scattering rate be $[1+\alpha(\cos k_xa-\cos k_ya)^2/4]/\tau$. With $\alpha=1$, it is twice as large at $(\pi/a,0)$ as on the zone diagonal. Equation (11) then gives 0.993 mm³/C, so $R_{\rm corr}=0.132$ mm³/C, or 15% of the leading term. For $\alpha=3$ the result is 1.242 mm³/C, which is 44% above the leading term. With $\alpha=1$ and $\omega\tau=10$, the real part is back to 0.862 mm³/C.

The other changes tested are smaller. An interlayer dispersion $-2t_z\cos k_zd$ with $t_z=5$ meV, at fixed filling, changes the leading term by 0.3%. Shifting the chemical potential by $\pm\hbar/(2\tau)=\pm3.3$ meV changes it by about 0.8%; this is the sensitivity to a rigid energy shift and does not bound the effect of lifetime broadening. Smearing the occupations with a Lorentzian of half-width 3.3 meV, at fixed filling, raises the leading term by 3.6%. This is not the change of the DC coefficient: the Kubo bubble with the same Lorentzian spectral function $A$, weighting $\sigma_{xx}$ by $A^2$ and $\sigma_{xy}$ by $A^3$ without vertex corrections, raises $R_H$ by only about 0.3%. The van Hove energy is 34 meV away. Raising the temperature to 300 K at fixed filling gives 0.950 mm³/C, a 10% increase.

The density of states gives a cyclotron mass of $5.2m_e$. At 10 T, $\omega_c\tau=0.034$ and $\hbar\omega_c=0.22$ meV, while $k_BT=4.3$ meV. Landau oscillations are negligible here. The Zeeman splitting for $g=2$ is 1.2 meV, also below $k_BT$.

These parameters lie in the rough regime of strongly overdoped Tl₂Ba₂CuO₆₊δ, where the Hall coefficient is positive and of order 1 mm³/C and the cyclotron mass is roughly $5m_e$. The model is not a fit to a sample. Among the changes tested here, a nonuniform scattering time has the largest effect: the two anisotropies above move the model result by 15% and 44%. Interaction effects beyond the chosen band and relaxation time are not estimated for this material.

Numerical values quoted here were computed with a short program.
